Tunnelling through a parabolic barrier: where the Wigner factor falls short

**The problem**

A hydrogen atom moves from a surface N–H group to a methyl ligand of trimethylaluminium, and methane leaves. This is a ligand-exchange step in the atomic layer deposition of AlN. At the top of the barrier the motion along the reaction path has an imaginary mode of wavenumber ν̃ = 1200 cm⁻¹. The temperature is T = 473 K, and the barrier is V₀ = 1.0 eV high as seen from the reactants.

(a) Treat the barrier as a parabola along one coordinate. By what factor κ does tunnelling multiply the classical rate?

(b) What is the rate of the step?

(c) At what temperatures would the short formula 1 + u²/24 be good to 5 %?

The classical rate is that of transition-state theory: reactants are in thermal equilibrium, and a particle that has crossed the top does not return. The barrier height and the mode are assumed round values, not computed for this surface.

**A tempting solution**

The strength of tunnelling is governed by the ratio of the mode quantum to the thermal energy,

u = ħω/(kT) = hcν̃/(kT).

Here hcν̃ = 0.14878 eV and kT = 0.04076 eV, so u = 3.650. The Wigner formula then gives

κ_W = 1 + u²/24 = 1 + 13.32/24 = 1.56.

The next term of the expansion is of order u⁴. Since the first coefficient is already as small as 1/24, the next must be much smaller still, and it is dropped. The answer to (a) would be 1.56.

The arithmetic is right, and so is the formula as a statement about small u. The weak point is the last argument. A small coefficient does not make a small term when it multiplies u⁴ = 177.5. To see what has been lost, we need κ before any expansion.

**Transmission at one energy**

Near the top the potential is V₀ − ½mω²X². Measure length in units of √(ħ/(mω)), so that X = x√(ħ/(mω)), and measure energy from the top in mode quanta:

ε = (E − V₀)/(ħω).

Both the kinetic and the potential term of the Schrödinger equation then carry the factor ħω/2. Dividing by it gives

ψ″ + (x² + 2ε)ψ = 0.

A solution can be written as an integral:

ψ(x) = ∫₀^∞ s^(−1/2−iε) e^(iΦ) ds, with Φ = x²/2 + √2·xs + s²/2.

Far out, the path of s is turned slightly into the upper half-plane, where e^(is²/2) decays. To verify the solution, differentiate twice under the integral. This multiplies the integrand by i − (x + √2·s)². Adding x² + 2ε leaves the factor

i + 2ε − 2√2·xs − 2s².

The same factor arises from a derivative with respect to s:

d/ds [2i s^(1/2−iε) e^(iΦ)]
= 2i s^(−1/2−iε) e^(iΦ) [½ − iε + i√2·xs + is²]
= s^(−1/2−iε) e^(iΦ) [i + 2ε − 2√2·xs − 2s²].

So ψ″ + (x² + 2ε)ψ is the integral of a total derivative. The bracketed function vanishes at s = 0 because of s^(1/2), and at the far end because of the turned path. The equation is satisfied.

Now read off the waves far from the top.

*Right side, x → +∞.* The phase derivative dΦ/ds = √2·x + s has no zero for s ≥ 0. The integral comes from the neighbourhood of s = 0, of size 1/x, where s²/2 may be dropped. With s = it/(√2·x),

ψ ≈ e^(ix²/2) Γ(½ − iε) (√2·x)^(−1/2+iε) · i^(1/2−iε).

The last factor has modulus e^(πε/2). The phase x²/2 has slope +x, so the momentum is positive. This is the transmitted wave, and nothing comes in from the right.

*Left side, x → −∞.* The endpoint contributes again, now with e^(−i√2|x|s), so the substitution is s = −it/(√2|x|):

ψ_end ≈ e^(ix²/2) Γ(½ − iε) (√2|x|)^(−1/2+iε) · (−i)^(1/2−iε).

The last factor has modulus e^(−πε/2). The slope of the phase is x, which is negative here, so this wave moves left: it is the reflected wave. There is also a point of stationary phase at s = √2|x|, where Φ = x²/2 − 2x² + x² = −x²/2. Its slope −x is positive, so it is the incoming wave.

All three waves fall off as |x|^(−1/2), and the local speed is |x| on both sides. Their fluxes are therefore in the ratio of the squared coefficients:

reflected/transmitted = e^(−πε)/e^(πε) = e^(−2πε).

The potential is real, so flux is conserved and the incoming flux is the sum of the other two. The transmission probability is

P(ε) = 1/(1 + e^(−2πε)).

At the top P = ½. Far below the top P falls as e^(−2π|ε|), and far above it tends to 1. Classically P would be a step from 0 to 1 at ε = 0.

**The thermal average**

In one dimension the thermal flux arriving between E and E + dE is proportional to e^(−E/kT) dE, because the speed cancels against the density of states. The tunnelling factor is the transmitted flux divided by its classical value:

κ = ∫ P e^(−E/kT) dE / ∫_{V₀}^∞ e^(−E/kT) dE.

The denominator is kT e^(−V₀/kT). With E − V₀ = ħωε and dE = ħω dε this becomes

κ = u ∫ P(ε) e^(−uε) dε.

The integral should start at the reactant energy, which lies V₀/(ħω) = 6.72 quanta below the top. Far below the top the integrand behaves as e^((2π−u)ε), which decays downward if u < 2π. We may then start at −∞. For the present numbers, numerical integration shows that this adds 3 × 10⁻⁸ to κ.

**The fault, located**

Split the integral at ε = 0. Above the top write P = 1 − 1/(1 + e^(2πε)). Below the top replace ε by −ε, which turns P into 1/(1 + e^(2πε)) and e^(−uε) into e^(uε). The 1 integrates to the classical value, and the other two pieces combine:

κ = 1 + u ∫₀^∞ (e^(uε) − e^(−uε))/(1 + e^(2πε)) dε
= 1 + 2u ∫₀^∞ sinh(uε)/(1 + e^(2πε)) dε.

The positive exponential is the gain from particles that tunnel below the top. The negative one is the loss from particles reflected above it. The gain wins because lower energies are more heavily populated.

The Wigner formula follows if sinh(uε) is replaced by uε. With t = 2πε,

2u² ∫₀^∞ ε/(1 + e^(2πε)) dε = (2u²/4π²) ∫₀^∞ t/(1 + e^t) dt = (2u²/4π²)(π²/12) = u²/24.

The integral over t was found by expanding 1/(1 + e^t) in powers of e^(−t), which gives 1 − 1/4 + 1/9 − … = π²/12.

This replacement is where the tempting solution fails. In terms of t the argument of the hyperbolic sine is ut/(2π) = 0.58t, and values of t of a few units still count. At t = 3, for example, the argument is 1.74. Its hyperbolic sine is 2.8, so the linear form misses more than a third of the integrand there.

The direction of the error is also fixed. Since sinh z > z for every positive z, the Wigner factor lies below the parabolic one for all 0 < u < 2π.

**The right solution of (a)**

Return to κ = u∫P e^(−uε) dε, now over all ε. Put w = −2πε and a = u/(2π):

κ = aJ, with J = ∫_{−∞}^{∞} e^(aw)/(1 + e^w) dw.

The integral converges for 0 < a < 1. To evaluate it, close a rectangle in the complex plane from the real axis up to the line Im w = 2π. On the upper line e^w is unchanged and e^(aw) gains the factor e^(2πia). That line is traversed backwards, so it contributes −e^(2πia)J. The short sides vanish as they move outward, one as e^(−aR) and the other as e^(−(1−a)R), where ±R are their positions. Inside lies one pole, at w = iπ, with residue e^(iπa)/e^(iπ) = −e^(iπa). Hence

J(1 − e^(2πia)) = −2πi e^(iπa).

Divide by e^(iπa). The left side becomes J(e^(−iπa) − e^(iπa)) = −2iJ sin(πa), so J = π/sin(πa). With πa = u/2,

κ = (u/2)/sin(u/2), 0 < u < 2π.

For u/2 = 1.8251 rad the sine is 0.96784, and

κ = 1.8251/0.96784 = 1.886.

The answer to (a) is κ ≈ 1.89. The Wigner value of 1.56 is 17.5 % lower than this, and it contains 63 % of the excess over 1.

**What the missing terms amount to**

Let y = u/2 and invert the series sin y/y = 1 − y²/6 + y⁴/120 − y⁶/5040 + … . If y/sin y = 1 + c₁y² + c₂y⁴ + c₃y⁶ + …, the product of the two series must be 1. Order by order,

c₁ = 1/6,
c₂ = c₁/6 − 1/120 = 7/360,
c₃ = c₂/6 − c₁/120 + 1/5040 = 31/15120.

Since y² = u²/4,

κ = 1 + u²/24 + 7u⁴/5760 + 31u⁶/967680 + …

For u = 3.650 the terms after the 1 are 0.555, 0.216 and 0.076, followed by 0.026 and 0.009 from the next two orders. The partial sums run 1.555, 1.771, 1.847, 1.873, 1.881. The coefficient of u⁴ is indeed small, about 0.0012, but its term is 39 % of the Wigner correction.

The slow convergence has a definite source. The function y/sin y has its nearest poles at y = ±π, so successive terms approach the ratio (u/2π)² = 0.34. The last two terms already show it. A series with this ratio converges, but its first term alone is a poor stand-in for the sum.

**The rate, part (b)**

We take V₀ to include the change in zero-point energy between reactant and top. This matters for a hydrogen transfer, where a stiff reactant vibration becomes the reaction coordinate: an N–H stretch near 3300 cm⁻¹ has a zero-point energy of 0.2 eV, which alone is worth a factor of about 150 at 473 K. A bare electronic barrier must not be inserted here. Transition-state theory with the remaining ratio of partition functions set to one then gives

k = κ (kT/h) e^(−V₀/kT).

The prefactor is kT/h = 9.86 × 10¹² s⁻¹, and the exponent is −1.0/0.04076 = −24.5. The results, with everything but κ held fixed, are

- without tunnelling: k = 218 s⁻¹, a mean waiting time of 4.6 ms;
- with the Wigner factor: k = 339 s⁻¹, or 2.9 ms;
- with the parabolic factor: k = 411 s⁻¹, or 2.4 ms.

The answer to (b) is about 410 s⁻¹ within this model. The effect can also be expressed as a lowering of the barrier, because κe^(−V₀/kT) = e^(−(V₀ − kT ln κ)/kT). The lowering kT ln κ is 0.026 eV for the parabolic factor and 0.018 eV for the Wigner factor.

**The range of the short formula, part (c)**

The difference between κ and κ_W consists of the terms from u⁴ upward, all positive, because the series of sinh has positive coefficients and the integrals multiplying them are positive. Divide this difference by 1 + u²/24. Each term u⁴/(1 + u²/24), u⁶/(1 + u²/24) and so on grows with u. The relative shortfall of the Wigner factor therefore grows steadily as the temperature falls.

Solving κ_W = 0.95κ numerically gives u = 2.60. For a 1200 cm⁻¹ mode this means T = 664 K. Above that temperature the short formula is less than 5 % low, relative to the parabolic value; at 473 K it is well outside this range.

In the limit of high temperature both factors tend to 1. In the other direction the parabolic formula has a limit of its own. At u = 2π the sine vanishes and κ diverges. The corresponding temperature is

T_c = hcν̃/(2πk) = 275 K.

At this point the Boltzmann factor grows downward in energy as fast as the transmission falls. Far below the top each further quantum of depth then adds the same amount to κ, and on an endless parabola the sum has no limit. A real barrier has a bottom, so its tunnelling factor stays finite at any temperature above zero. The divergence marks the failure of the endless parabola, and near or below T_c the whole shape of the barrier matters.

At 473 K the situation is milder. The integrand P e^(−uε) is largest where its logarithmic derivative 2π(1 − P) − u vanishes, that is, where P = 1 − u/(2π) = 0.42. This lies slightly below the top, where P = ½. Below the top P is smaller than e^(−2π|ε|), so all energies more than one quantum below it together add less than u e^(−(2π−u))/(2π − u) = 0.10 to κ, whose excess over 1 is 0.89. Most of the gain is thus decided within one quantum of the top, the region where a parabola fits a smooth barrier best.

**How much the barrier shape matters**

A smooth barrier with level ends gives a direct measure of this. The Eckart barrier is

V(x) = A f + B f(1 − f), f = 1/(1 + e^(−x/ℓ)),

with A = V₀ − V_r and B = (√V₀ + √V_r)², where V_r is the barrier seen from the product side. The length ℓ is chosen so that the curvature at the top is the same as before. For this barrier the wave equation was integrated numerically, starting from a purely transmitted wave on the product side. The solution on the reactant side was separated into incoming and reflected parts, and the resulting transmission was averaged thermally, from five quanta below the top upward.

With V₀ = V_r = 1.0 eV the result is κ = 1.86. With V_r = 1.5 eV, chosen as an example of a reaction that releases energy, it is again 1.86. At fixed height, top curvature and temperature, either shape lowers the parabolic value by about 1 %. For smooth barriers of this kind, the gap between 1.56 and 1.89 is therefore mainly an error of truncation, not a sign that the parabola itself is unsuitable. This agreement belongs to 473 K. At 300 K, close to T_c, the symmetric Eckart factor is 6.4, against 10.7 for the parabola cut off at the reactant energy. At 650 K it lies slightly above the parabolic value, 1.38 against 1.37. With this barrier as the reference, the 5 % limit of part (c) moves from 664 K to about 690 K.

**Beside the real process**

The 1200 cm⁻¹ mode and the 1.0 eV barrier are example inputs. For a particular surface both would have to come from a transition-state calculation. In a hotter process the same mode gives a smaller u. At 650 K it is 2.66, the Wigner factor is 1.29 and the parabolic factor 1.37, so the choice of formula matters much less.

The input data limit the result more than the change from a parabola to either Eckart barrier does. At 473 K a change of the mode to 1100 or 1300 cm⁻¹ moves κ to 1.68 or 2.15. An error of 0.05 eV in the barrier height changes the rate by a factor of 3.4, which is more than the whole tunnelling factor. An error of 0.2 eV would change it by a factor of 135, so the absolute rate of 410 s⁻¹ is an example, not a prediction. The parabolic κ does not contain the barrier height and is free of this error, but it does depend on the mode.

A real surface also breaks the assumption of a single straight coordinate. The hydrogen atom can cut the corner between the N–H and C–H directions, and some trajectories may recross the top. A one-dimensional model cannot tell how large these effects are. The waiting time of 2.4 ms refers to a molecule already in place at a reactive site; it is not the time needed to saturate a surface, which also depends on the supply of precursor and on crowding.
